Why flat-band voltage cannot locate a neutral dipole in a gate stack

In Gaussian units a potential has the dimension charge/length. The dipole moment per unit area of a thin neutral layer, P, is a charge per area times a length, so it too has the dimension charge/length. A dipole layer can therefore produce a voltage proportional to P without help from any other length. A net charge per area, Q, has dimension charge/length² and must be multiplied by a length to give a voltage; in a gate stack that length is the charge's distance from the metal.

Dimensions alone would still allow the dipole voltage to depend on a ratio of thicknesses. Planar symmetry removes this freedom. If the charge is uniform along the layers, the field depends on depth alone, and Gauss's law makes a neutral pair of sheets contribute no field outside itself. Oxide added outside the pair then adds no voltage. The dipole voltage must be

Δ = 4πP/ε,

where ε is the permittivity between the charges. Neither the thicknesses of the layers nor the depth of the pair appears.

**The model and its flat-band voltage**

Let a metal fill x < 0, a high-k oxide 0 < x < t_h with permittivity ε_h, and silica t_h < x < L with permittivity ε_o, where L = t_h + t_o. Silicon fills x > L, and its bulk potential is zero. The stack is much wider than it is thick, the fixed charge is laterally uniform, and interface traps are left out. The elementary charge e is positive.

Let Φ_M and Φ_S be the work functions of the metal and of silicon with flat bands, both without interface dipoles, and let W = Φ_M − Φ_S. The electron Fermi energies are −eφ(0) − Φ_M in the metal and −Φ_S in the silicon. A gate voltage V_G sets their difference to −eV_G, so

−eV_G = −eφ(0) − Φ_M + Φ_S,
V_G = W/e + φ(0).

It remains to find φ(0) when the silicon bands are flat. In that state silicon has no field and zero potential up to its surface. The displacement just inside silicon vanishes, D(L+) = 0. With dD/dx = 4πρ, integration from x to L+ gives

0 − D(x) = 4π ∫_x^L ρ(x') dx',
D(x) = −4π ∫_x^L ρ(x') dx',

where a charge sheet at the silica/silicon interface is included in the integral. Since E = −dφ/dx = D/ε and φ(L) = 0,

φ(0) = ∫_0^L D(x)/ε(x) dx
= −4π ∫_0^L [1/ε(x)] ∫_x^L ρ(x') dx' dx.

The double integral covers the region 0 < x < x' < L. Doing the x integral first gives

V_FB = W/e − 4π ∫_0^L ρ(x') s(x') dx',
s(x') = ∫_0^x' dx/ε(x).

Each fixed charge is weighted by s, its electrical distance from the metal. Positive charge makes V_FB more negative.

**Why the dipole's position drops out**

Place a sheet +σ at x₁ and a sheet −σ at x₂ > x₁. Their contribution is

Δ = −4π[σs(x₁) − σs(x₂)]
= 4πσ[s(x₂) − s(x₁)]
= 4πσ ∫_x₁^x₂ dx/ε(x).

With this sign convention, Δ is positive when the positive sheet faces the gate. The total distance to the metal has cancelled because the two charges are equal and opposite. Only the material between them remains.

For a dipole inside the high-k layer beside the metal, with sheet spacing d,

Δ_M = 4πσ_M d/ε_h.

For a dipole straddling the high-k/silica interface, with lengths d_h and d_o on the two sides,

Δ_I = 4πσ_I(d_h/ε_h + d_o/ε_o).

Neither expression contains t_h or t_o, provided that each layer is thick enough to contain its part of the dipole. Here "fixed" means that the charges, their distances from the interface and the local permittivity do not change as the layers are made thicker.

Now add ordinary fixed charges per area, Q_I at the high-k/silica interface and Q_S at the silica/silicon interface. Their electrical distances are t_h/ε_h and t_h/ε_h + t_o/ε_o. Hence

V_FB = W/e + Δ_M + Δ_I − 4πQ_I t_h/ε_h − 4πQ_S(t_h/ε_h + t_o/ε_o)
= W/e + Δ_M + Δ_I − 4π(Q_I + Q_S)t_h/ε_h − 4πQ_S t_o/ε_o.

Varying t_o gives Q_S, and varying t_h then gives Q_I, provided the oxides hold no bulk charge; a uniform charge density ρ_h in the high-k layer would add a term −2πρ_h t_h²/ε_h. The intercept gives the sum W/e + Δ_M + Δ_I. For any voltage a, the replacement

Δ_M → Δ_M + a, Δ_I → Δ_I − a

leaves V_FB unchanged for every allowed pair of thicknesses. More stacks can reduce the error of the sum, but they supply no equation for the difference.

The intercept is an extrapolation, not the voltage of a stack with no oxide. If the high-k layer were really removed, its two interfaces would be replaced by a metal/silica interface, whose own dipole would be a new unknown.

**A numerical stack**

Take ε_h = 20, ε_o = 3.9, W/e = −0.40 V and Δ = 0.30 V. Let Q_I/e = 1.0×10¹² cm⁻² and Q_S/e = 5.0×10¹¹ cm⁻², or 0.010 and 0.005 nm⁻². The Gaussian constant 4πe is 18.0951 V nm when densities are in nm⁻². For t_h = 2 nm and t_o = 1 nm,

V_FB = −0.40 + 0.30 − 18.0951×0.015×2/20 − 18.0951×0.005×1/3.9
= −0.1000 − 0.0271 − 0.0232
= −0.1503 V.

A numerical solution of the nonlinear Poisson equation, with p-type silicon included, gives this same value for either dipole position. The silicon has 10¹⁷ acceptors per cm³ and is at 300 K. At t_h = 5 nm and t_o = 3 nm both positions give −0.2375 V. Over twelve stacks, with t_h from 2 to 5 nm and t_o from 1 to 3 nm, the largest difference between the two positions is 6×10⁻¹⁶ V, which is rounding error. A straight-line fit in the two thicknesses returns an intercept of −0.1000 V and the correct fixed charges in both cases.

The missing information can also be seen in the computed responses of the twelve voltages to Δ_M, Δ_I, Q_I and Q_S. With each response scaled to unit length, their matrix has singular values 2.0, 0.26, 0.24 and 6×10⁻¹⁶. The last is zero to rounding, and its direction is (0.707, −0.707, 0, 0): one dipole step raised and the other lowered equally.

Equal steps do not mean equal bare dipoles. Here the sheet spacing is 0.3 nm, and the inner dipole has 0.15 nm on each side. A step of 0.30 V needs a sheet density of 1.105×10¹⁴ cm⁻² at the metal but 3.607×10¹³ cm⁻² at the inner interface, where half the spacing lies in the less polarizable silica. If the inner dipole's charges are moved to the metal side at the same spacing, their step becomes

18.0951×0.3607×0.3/20 = 0.0979 V.

The intercept would change, but still no thickness dependence would appear. To use that change one would need to know the bare moment, the local permittivities, the work functions and any other dipole, none of which V_FB supplies.

**The full charge–voltage curve**

Away from flat band, let ψ_s be the silicon surface potential and Q_si(ψ_s) the silicon charge per area. The field vanishes deep in silicon, so Gauss's law gives D(L+) = −4πQ_si. This adds a constant −4πQ_si to D throughout the oxides. Integrating D/ε again and adding the surface potential gives

V_G = V_FB + ψ_s − 4πQ_si(ψ_s)s(L).

For given layers, s(L) and the function Q_si(ψ_s) are the same for both dipole positions. The whole static charge–voltage curve is therefore translated by Δ, and so is the capacitance obtained from its slope. This was tested on the 2 nm/1 nm stack without fixed charges, at five values of φ(0) from −1 to 1 V. The displacement entering silicon, divided by 4πe, ranged from about −1.7×10¹³ to 8.9×10¹¹ cm⁻². At the negative end the Boltzmann surface hole density is near 8×10²⁰ cm⁻³, well into degeneracy, so that value serves the test and does not describe real silicon. Either dipole reproduced the dipole-free curve shifted by 0.30 V, with a largest mismatch of about 10⁻² cm⁻².

**When neutrality fails**

Suppose the positive sheet has a surplus q per area. To the neutral step one must add −4πq s(x₁). At the inner interface x₁ = t_h − d_h, so the extra term is

−4πq(t_h − d_h)/ε_h,

with slope −4πq/ε_h in t_h. At the metal, x₁ is a fixed small distance and the extra term is constant. For a 5% surplus on the inner dipole, q/e = 0.0180 nm⁻² and the slope is −16.3 mV/nm. The same percentage at the metal gives no slope.

This does not turn V_FB into a dipole locator. Once the part due to Q_S has been subtracted, the slope in t_h reveals net charge at the inner interface, but an ordinary fixed charge there would give the same slope. Its absence does not exclude a neutral inner dipole.

A lone sheet −σ at fixed distance d from the metal is a related case. Its balancing positive charge lies on the metal surface, and its shift is +4πσd/ε_h. With the metal-side density and spacing above, this is 0.30 V for each of the three thickness pairs tried. In V_FB, such a charge behaves as a dipole even though the oxide itself is not neutral.

**What does depend on position**

The two placements differ in the potential between the interfaces. Starting from silicon, one reaches the interior of the high-k layer after crossing an inner dipole, but before crossing one at the metal. For equal steps, and with everything else held fixed,

φ_h(inner dipole) − φ_h(metal dipole) = Δ.

In the 2 nm/1 nm stack, the potential at the middle of the high-k layer is 0.263 V with the inner dipole and −0.037 V with the metal dipole. The small offset of −0.037 V comes from the fixed charges. Electron energies in the high-k layer are thus 0.30 eV lower relative to silicon when the dipole is at the inner interface.

A measurement of band or core-level energies in the high-k layer relative to silicon can sense this difference. To assign the dipole, one also needs the alignment expected without it, or a comparison sample. Alternatively, if a treatment is known to alter just one interface, the change in V_FB gives the change in that interface's step, provided the fixed charges, the layer thicknesses and the permittivities stay the same. The location then comes from knowledge of the treatment, not from V_FB.

Tunnelling also samples the interior. Take barriers above the metal Fermi energy, before the dipole is added, of 2.0 eV in the high-k layer and 3.7 eV in silica, with tunnelling masses 0.2m and 0.5m. A metal-side dipole raises the barrier in most of the high-k layer by 0.30 eV; an inner dipole leaves most of that layer unraised. Both raise the barrier in the silica beyond the dipole. A transfer-matrix calculation at normal incidence, with free-electron leads whose band bottom lies 5 eV below the Fermi energy, gives transmissions of 2.1×10⁻¹² for the metal dipole and 5.1×10⁻¹² for the inner one, a ratio of 2.4. The separate values depend on that lead energy: the metal-dipole value runs from 1.4×10⁻¹² to 2.3×10⁻¹² between 2 and 10 eV, while the ratio stays at 2.4. At flat band the metal Fermi energy here lies in the silicon gap, so these numbers compare the two barriers and do not predict a current into silicon. In practice, uncertain barriers and thicknesses could hide such a factor.

**The model beside a real device**

The parameters are rough values for a metal/high-k/SiO₂/silicon logic gate stack. A high-k layer near 2 nm and silica near 1 nm are typical of such devices; the 5 nm and 3 nm layers belong to a thickness series rather than to a small transistor. A dipole step of a few tenths of a volt is a realistic size. The assumption most directly at risk is that the interface stays the same while thickness is changed. If growth or annealing alters the total dipole step by 20 mV between samples, V_FB moves by 20 mV, and a thickness fit may misread this as fixed charge.

Real dipoles are also discrete. Let n dipoles per area be placed at random, at distance z from silicon, and let z' be the distance of their images in the metal. For a uniform permittivity, the potential of one dipole at lateral wavenumber k is proportional to exp(−kz) + exp(−kz'). Summing the squares for independent positions gives the variance

(Δ/4πn)² n ∫_0^∞ 2πk[exp(−kz) + exp(−kz')]² dk.

With n = 10¹⁴ cm⁻² and the distances of the 2 nm/1 nm stack, this formula gives an rms ripple at silicon of 34 mV for the inner dipole and 20 mV for the metal dipole. Using the separate permittivities of the layers, and the screening by silicon, lowers both by about 13%. Position does enter this lateral detail, which the planar model omits. Most of that reduction comes from the permittivities, because the mobile carriers in silicon screen only weakly those ripples that are much shorter than the Debye length λ, here 12.9 nm. In the uniform-permittivity formula, keeping only k < 1/λ leaves about 5.7 and 5.6 mV. The mean step is still Δ. Putting this long-wave part into (rms)²/(2k_BT/e), with k_B Boltzmann's constant, gives 0.6 mV as a crude estimate of the second-order effect on V_FB. It overstates the long waves, which silicon screens and which fade with depth, and it omits the shorter ripples, which contribute more. Second-order perturbation theory in silicon, with all of this included, gives a shift of 0.3 to 1.3 mV in size. Since the ripple is comparable to k_BT/e, higher orders are not negligible and add roughly 10 to 20%. The value depends on the placement and on whether flat band is taken to mean zero mean silicon charge or zero mean surface potential; the shift is positive in the first case and negative, and about a third as large, in the second.

The field inside the dipole is large: 10 MV/cm at the metal and 16.7 MV/cm in the silica half of the inner dipole. Both exceed the fields at which films of these materials break down, roughly 10 MV/cm for silica and only a few MV/cm for a typical oxide with permittivity near 20. But they act over 0.3 nm or less and drop no more than 0.30 V. The field of the fixed charges in the high-k layer is 0.14 MV/cm. A bulk permittivity is doubtful on the scale of the dipole itself, so the sheet densities above are nominal; the argument about V_FB needs only the step Δ.

Finally, leakage could disturb the voltage reading. A generous estimate for the inner dipole, which gives tunnelling electrons free final states, ignores the silicon gap and lets the transmission depend only on the energy of motion normal to the layers, yields about 2×10⁻³ A/cm². Conserving parallel momentum with the light tunnelling masses lowers this to about 5×10⁻⁴ A/cm². Across an assumed series resistance of 0.01 Ω cm² the larger value costs about 0.02 mV. Boltzmann statistics become inaccurate in strong accumulation or inversion, but a better Q_si(ψ_s) would enter both placements identically. The remaining values are in the numerical output.

Table of computed values

```
4 pi e (Gaussian), as used: 18.0951 V nm
Temperature: 300 K; kT/e: 25.85 mV
Permittivities high-k, SiO2, silicon: 20.0, 3.9, 11.7
Acceptor density: 1.0e+17 cm^-3
W/e: -0.40 V; dipole step: 0.30 V; sheet spacing: 0.3 nm
Fixed charge at high-k/SiO2: 1.0e+12 e/cm^2
Fixed charge at SiO2/silicon: 5.0e+11 e/cm^2
Dipole sheet density, metal side: 1.105e+14 e/cm^2
Dipole sheet density, high-k/SiO2: 3.607e+13 e/cm^2
Flat-band voltage: t_high-k, t_SiO2 (nm); dipole at metal, at SiO2 (V)
  2, 1; -0.15034, -0.15034
  2, 3; -0.19674, -0.19674
  5, 1; -0.19106, -0.19106
  5, 3; -0.23745, -0.23745
Largest placement difference, 12 stacks: 6e-16 V
Singular values of scaled response: 2.0e+00, 2.6e-01, 2.4e-01, 5.7e-16
Undetermined direction: 0.707, -0.707, 0.000, 0.000
Fit, dipole at metal: intercept -0.1000 V, charges 1.00e+12, 5.00e+11 e/cm^2
Fit, dipole at inner: intercept -0.1000 V, charges 1.00e+12, 5.00e+11 e/cm^2
C-V test, range of silicon flux: -1.66e+13 to 8.93e+11 e/cm^2
C-V test, largest mismatch: 1e-02 e/cm^2
Surplus on positive sheet in imbalance test: 5 %
Slope with t_high-k, at metal: 0.000 mV/nm
Slope with t_high-k, at SiO2: -16.32 mV/nm
Lone negative sheet 0.3 nm from metal, shift: 0.3000 V
Inner dipole's bare charges moved to metal side, step: 0.0979 V
Stack for the next results: high-k 2.0 nm, SiO2 1.0 nm
Mid-high-k potential, dipole at metal: -0.0368 V
Mid-high-k potential, dipole at SiO2: 0.2632 V
Difference of the two: 0.3000 V
Field in dipole at metal: 10.0 MV/cm
Field in SiO2 half of inner dipole: 16.7 MV/cm
Drop in SiO2 half of inner dipole: 0.251 V
High-k field from fixed charge, magnitude: 0.136 MV/cm
Barriers high-k, SiO2: 2.0, 3.7 eV; masses: 0.2, 0.5 m
Lead energy: 5.0 eV; series resistance: 0.01 ohm cm^2
Transmission, dipole at metal: 2.13e-12; at SiO2: 5.05e-12
Transmission ratio SiO2/metal: 2.37; WKB: 2.35
Tunnel current estimate: 2.3e-03 A/cm^2; loss: 2.3e-05 V
Random dipole density: 1.0e+14 cm^-2
Silicon Debye length: 12.9 nm
Rms ripple at silicon, dipole at metal: 20.1 mV
Rms ripple at silicon, dipole at SiO2: 33.6 mV
Long-wave part, metal, SiO2: 5.63, 5.66 mV
Second-order flat-band shift estimate: 0.62 mV
```
